## Appendix: Response of the diffusion-enhanced edge flux in a GaN electron layer

### The question

The electron layer of a GaN HEMT is treated with three-dimensional parabolic-band statistics, without subbands. The coordinate $z$ runs along the c axis towards the barrier. One mesh edge of length $h$ joins node 0 to node 1, and node 1 lies nearer the barrier. The edge is in equilibrium. One condition is then changed while the others are held. What are the sign and size of the current density that appears before the nodal densities can relax?

### The flux

Let $n=N_cF(\eta)$, where $F$ is the Fermi-Dirac integral of order 1/2 with prefactor $1/\Gamma(3/2)$, $\eta=(E_F-E_c)/kT$ and $E_c=-q\psi+\text{const}$. Here $E_F$ is the quasi-Fermi energy and $q>0$. With $\Delta$ denoting node 1 minus node 0, define

$$d=\frac{q\,\Delta\psi}{kT},\qquad g=\frac{\Delta\eta}{\Delta\ln F},\qquad B(x)=\frac{x}{e^x-1}.$$

If $\Delta\eta=0$, $g$ takes its limit $F/F'$. The conventional current density along $z$ is $J=\mu n\,dE_F/dz$. Replacing $d\eta/d\ln F$ by the constant $g$ and taking $\psi$ linear on the edge gives

$$J=\mu kT\left(g\,n'-\frac{d}{h}\,n\right).$$

For constant $J$ and $\mu$, integration between the nodes yields

$$J=\frac{\mu kTg}{h}\left[B\!\left(\frac dg\right)n_1-B\!\left(-\frac dg\right)n_0\right].$$

Since $B(-x)=e^xB(x)$ and $n_1/n_0=e^{\Delta\eta/g}$,

$$J=\frac{\mu kTg}{h}\,B\!\left(\frac dg\right)n_0\left[e^{\Delta\eta/g}-e^{d/g}\right].$$

The sign of $J$ is therefore that of $\Delta\eta-d=\Delta E_F/kT$, and $J$ vanishes exactly when the quasi-Fermi potential is constant. For $g=1$ the flux is that of Scharfetter and Gummel.

Near equilibrium, to first order in $\Delta\eta-d$,

$$J\simeq\frac{\mu kT}{h}\,\bar n\,(\Delta\eta-d),\qquad \bar n=\frac{n_0n_1\ln(n_1/n_0)}{n_1-n_0}.$$

### Prediction by reasoning

Let $\gamma=F/F'$, so that $d\eta=\gamma\,d\ln F$. Two properties of $F$ fix the signs.

- The integrand $\sqrt\varepsilon/(1+e^{\varepsilon-\eta})$ is jointly log-concave in $\varepsilon$ and $\eta$. By Prékopa's theorem $\ln F$ is concave, hence $\gamma'\ge0$.
- Integration by parts gives
$$F(\eta)=\frac{1}{\Gamma(5/2)}\int_{-\infty}^{\eta}(\eta-t)^{3/2}\,\frac{e^t}{(1+e^t)^2}\,dt.$$
By Minkowski's inequality $F^{2/3}$ is convex, hence $\gamma'\le2/3$.

For $\eta_1>\eta_0$ it follows that $0\le\gamma_1-\gamma_0\le\tfrac23\Delta\eta$. Now apply a fractional increase $s$ to one condition at a time.

1. **Field.** Raising $\Delta\psi$ gives $\Delta\eta-d=-sd$. Thus $J<0$, and electrons move towards the barrier.
2. **Temperature.** At fixed densities $F\propto T^{-3/2}$, so to first order $\Delta\eta-d=s\,[d-\tfrac32(\gamma_1-\gamma_0)]$. The upper bound gives $J\ge0$: heating drives no electrons towards the barrier.
3. **Density.** Raising both nodal densities gives $\Delta\eta-d=s(\gamma_1-\gamma_0)$ to first order. The lower bound gives $J\ge0$.

The bounds hold for every pair of nodes with $\eta_1>\eta_0$, so these signs also hold for a finite increase.

4. **Statistics in the flux.** Set $g=1$ but keep the Fermi-Dirac densities. The flux then reads $\ln(n_1/n_0)=d/g$ in place of $\Delta\eta$, where $g$ is the original value. From
$$F-F'=\frac{1}{\Gamma(3/2)}\int_0^\infty\frac{\sqrt\varepsilon\,d\varepsilon}{(1+e^{\varepsilon-\eta})^2}>0$$
follows $\gamma>1$, and so $g>1$. A false current $J<0$ appears in equilibrium. Its first-order estimate uses $-d(1-1/g)$ for $\Delta\eta-d$.

### Calculation

Let the field vanish deep in the GaN, with no fixed or polarisation charge between there and the edge. Summing the discrete Poisson equation over the boxes up to and including node 0 gives $\Delta\psi=qNh/\epsilon$, where $N$ is their electron sheet density.

In equilibrium $N$ follows from $n_0$. Multiplying $\epsilon\psi''=qn$ by $\psi'$ and integrating from deep in the GaN gives
$$\frac{\epsilon\psi'^2}{2}=kTN_cG(\eta),$$
where $G$ is the Fermi-Dirac integral of order 3/2 with prefactor $1/\Gamma(5/2)$, so that $G'=F$. The edge field $qN/\epsilon$ is assigned to the mean $\eta$ of the two nodes, which fixes $N$ through
$$\frac{q^2N^2}{2\epsilon}=kTN_c\,G\!\left(\eta_0+\frac d2\right),\qquad d=\frac{q^2Nh}{\epsilon kT}.$$

The inputs are $T=$ 300 K, $n_0=$ 10¹⁹ cm⁻³ and $h=$ 0.5 nm. The relative permittivity along c is 10.4 (compiled value, Ioffe Institute). The density-of-states mass, 0.2 electron masses, and the mobility, 1000 cm²/(V s), are assumed; the currents are therefore the model's.

With $N_c=2(m^*kT/2\pi\hbar^2)^{3/2}$, equilibrium requires $\eta_1=\eta_0+d$. This gives $N=$ 2.56 × 10¹² cm⁻², $d=$ 0.860, $n_1=$ 1.39 × 10¹⁹ cm⁻³, $g=$ 2.64, $\gamma_0=$ 2.41 and $\gamma_1=$ 2.89.

Take $s=$ 0.1. The field is raised through $N$ in boxes beyond node 0. In the density change, those boxes compensate so that $N$ stays fixed. Mobility and permittivity are held throughout. The full flux uses $\eta_0$, $\eta_1$ and $g$ recomputed after each change, except in the last row, where $g=1$.

| Change | First-order $J$ (A/cm²) | Full $J$ (A/cm²) |
|---|---:|---:|
| Field raised | −8.35 × 10⁷ | −8.35 × 10⁷ |
| Temperature raised | 1.42 × 10⁷ | 1.49 × 10⁷ |
| Both densities raised | 4.62 × 10⁷ | 5.04 × 10⁷ |
| $g$ replaced by 1 | −5.19 × 10⁸ | −5.11 × 10⁸ |

All four signs agree with the reasoning. The heating response is smaller in magnitude than the field response because, to first order, the fall of $d$ is partly offset by the fall of $\Delta\eta$: the factor $d$ becomes $d-\tfrac32(\gamma_1-\gamma_0)$. The false current in the last row is larger in magnitude than the response to the raised field, although the quasi-Fermi potential is constant.